# Eliminating one transistor's temperature from a coupled Newton circuit solve: test program

```python
"""
Result under test: eliminating one transistor temperature T from a Newton solve
changes the electrical Jacobian J into S = J - outer(b, c)/d, a rank-one change.
F: currents leaving the nodes (A); G: heat balance (W); v: node voltages (V).
J = dF/dv, b = dF/dT, c = dG/dv, d = dG/dT.
Node order: gate, intrinsic drain, intrinsic source, outer drain.
P = I*V_DS is the heat made in the intrinsic transistor; gate current is zero.
Example: GaN HEMT, 1 mm gate width, rough typical parameters, SI units inside.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, root

q, kB = const.e, const.k
barrier = 20e-9
C_gate = 9.0 * const.epsilon_0 / barrier
base = dict(VDD=24.0, VGG=-2.6, R_L=8.0, R_D=2.0, R_S=0.5, R_G=100.0,
            R_F=2000.0, R_th=15.0, T_a=300.0, V_T=-3.0, W=1e-3, L=0.5e-6,
            mu=0.15, vsat=1.1e5, lam=0.005, rate=0.0, T_old=300.0)
v_start = np.array([-1.5, 20.0, 0.2, 21.0])
T_start = 300.0


def drain_current(vgs, vds, T, p):
    vt = kB * T / q
    mu = p["mu"] * (T / 300.0) ** -1.8
    vsat = p["vsat"] * (T / 300.0) ** -0.5

    def soft(x):
        return 2 * vt * np.log(1 + np.exp(x / (2 * vt)))
    us, ud = soft(vgs - p["V_T"]), soft(vgs - p["V_T"] - vds)
    beta = mu * C_gate * p["W"] / p["L"]
    slow = 1 + mu * us / (2 * vsat * p["L"])
    return beta / 2 * (us**2 - ud**2) / slow * (1 + p["lam"] * vds)


def device_slopes(vgs, vds, T, p):
    """Complex-step derivatives: Im f(x + i*eps)/eps."""
    eps = 1e-30
    gm = np.imag(drain_current(vgs + 1j * eps, vds, T, p)) / eps
    gds = np.imag(drain_current(vgs, vds + 1j * eps, T, p)) / eps
    i_t = np.imag(drain_current(vgs, vds, T + 1j * eps, p)) / eps
    return gm, gds, i_t


def residuals(v, T, p):
    vg, vd, vs, vo = v
    i = drain_current(vg - vs, vd - vs, T, p)
    F = np.array([(vg - p["VGG"]) / p["R_G"] + (vg - vo) / p["R_F"],
                  (vd - vo) / p["R_D"] + i,
                  vs / p["R_S"] - i,
                  (vo - p["VDD"]) / p["R_L"] + (vo - vd) / p["R_D"]
                  + (vo - vg) / p["R_F"]])
    G = ((T - p["T_a"]) / p["R_th"] + p["rate"] * (T - p["T_old"])
         - i * (vd - vs))
    return F, G


def linearize(v, T, p):
    vgs, vds = v[0] - v[2], v[1] - v[2]
    i = drain_current(vgs, vds, T, p)
    gm, gds, i_t = device_slopes(vgs, vds, T, p)
    J = np.diag([1 / p["R_G"], 0.0, 1 / p["R_S"], 1 / p["R_L"]])
    for m, n, r in [(0, 3, p["R_F"]), (1, 3, p["R_D"])]:
        w = np.zeros(4)
        w[m], w[n] = 1.0, -1.0
        J += np.outer(w, w) / r
    a = np.array([0.0, 1.0, -1.0, 0.0])
    g = np.array([1.0, 0.0, -1.0, 0.0])
    grad_i = gm * g + gds * a
    J += np.outer(a, grad_i)
    return (J, a * i_t, -(i * a + vds * grad_i),
            1 / p["R_th"] + p["rate"] - vds * i_t)


def bordered(J, b, c, d):
    return np.block([[J, b[:, None]], [c[None, :], np.array([[d]])]])


def newton_step(v, T, p, method):
    F, G = residuals(v, T, p)
    J, b, c, d = linearize(v, T, p)
    if method == "full":
        x = np.linalg.solve(bordered(J, b, c, d), -np.append(F, G))
        return x[:4], x[4]
    if method == "electrical first":
        pq = np.linalg.solve(J, np.column_stack([-F, b]))
        dT = -(G + c @ pq[:, 0]) / (d - c @ pq[:, 1])
        return pq[:, 0] - pq[:, 1] * dT, dT
    A = J - np.outer(b, c) / d if method == "schur" else J
    dv = np.linalg.solve(A, -F + b * G / d)
    return dv, -(G + c @ dv) / d


def iterate(p, method="schur"):
    v, T = v_start.copy(), T_start
    path = [(v, T)]
    for _ in range(60):
        dv, dT = newton_step(v, T, p, method)
        v, T = v + dv, T + dT
        path.append((v, T))
        if max(abs(dv)) < 1e-11 and abs(dT) < 1e-9:
            return path
    raise RuntimeError("Newton iteration did not converge")


def slaved_temperature(v, p):
    return brentq(lambda T: residuals(v, T, p)[1], 250.0, 900.0, xtol=1e-12)


def difference_matrix(fun, v, h=2e-4):
    return np.column_stack([(fun(v + h * e) - fun(v - h * e)) / (2 * h)
                            for e in np.eye(4)])


def circuit_at_temperature(T, p):
    return root(lambda v: residuals(v, T, p)[0], v_start, tol=1e-12).x


# The assembled derivatives against differences of the residuals.
M0 = bordered(*linearize(v_start, T_start, base))
cols = []
for j in range(5):
    h = 1e-4 if j < 4 else 1e-2
    x = np.append(v_start, T_start)
    up, dn = x.copy(), x.copy()
    up[j] += h
    dn[j] -= h
    ru = np.append(*residuals(up[:4], up[4], base))
    rd = np.append(*residuals(dn[:4], dn[4], base))
    cols.append((ru - rd) / (2 * h))
assert np.allclose(np.column_stack(cols), M0, rtol=1e-5, atol=1e-8)

# Schur steps against bordered steps, including points off the heat balance.
path = iterate(base)
step_gap = 0.0
for v, T in path[:3]:
    full = np.append(*newton_step(v, T, base, "full"))
    for name in ("schur", "electrical first"):
        other = np.append(*newton_step(v, T, base, name))
        step_gap = max(step_gap, max(abs(other - full)) / max(abs(full)))
assert step_gap < 1e-8
v, T = path[-1]

# Operating point against nested root finding.
T_nested = brentq(lambda t: residuals(circuit_at_temperature(t, base), t,
                                      base)[1], 300.0, 700.0, xtol=1e-10)
assert abs(T_nested - T) < 1e-5
assert np.allclose(circuit_at_temperature(T_nested, base), v, atol=1e-6)

# Derivative of the circuit with temperature slaved to the voltages.
J, b, c, d = linearize(v, T, base)
correction = -np.outer(b, c) / d
S = J + correction
J_fd = difference_matrix(lambda x: residuals(x, T, base)[0], v)
S_fd = difference_matrix(
    lambda x: residuals(x, slaved_temperature(x, base), base)[0], v)
corr_fd = S_fd - J_fd
scale = np.linalg.norm(correction)
assert np.linalg.norm(corr_fd - correction) < 1e-5 * scale
sing = np.linalg.svd(corr_fd, compute_uv=False)
assert sing[0] > 1e-4 and sing[1] < 1e-5 * sing[0]
assert max(abs(corr_fd[[0, 3], :]).max(), abs(corr_fd[:, 3]).max()) < 1e-5 * scale

# Terminal conductances with the transistor free to heat.
vgs, vds = v[0] - v[2], v[1] - v[2]
current = drain_current(vgs, vds, T, base)
gm, gds, i_t = device_slopes(vgs, vds, T, base)
D = 1 - base["R_th"] * vds * i_t
gm_hot = gm / D
gds_hot = (gds + base["R_th"] * current * i_t) / D


def heated_current(x):
    return np.array([drain_current(x[0] - x[2], x[1] - x[2],
                                   slaved_temperature(x, base), base)])


hot_fd = difference_matrix(heated_current, v)[0]
assert np.allclose(hot_fd[:2], [gm_hot, gds_hot], rtol=1e-4, atol=1e-8)

# Determinants and convergence with and without the rank-one correction.
M = bordered(J, b, c, d)
assert np.isclose(np.linalg.det(M), d * np.linalg.det(S), rtol=1e-9)
kappa = c @ np.linalg.solve(J, b) / d
assert np.isclose(kappa, 1 - np.linalg.det(S) / np.linalg.det(J), rtol=1e-8)
path_J = iterate(base, "without correction")
err_S = [max(abs(x - v)) for x, _ in path]
err_J = [max(abs(x - v)) for x, _ in path_J]
last = max(n for n, e in enumerate(err_J) if e > 1e-8)
rate_seen = err_J[last] / err_J[last - 1]
assert abs(rate_seen / abs(kappa) - 1) < 1e-2
one_step = []
for size in (0.1, 0.01):
    v1 = v + size * np.array([0.1, -0.3, 0.05, 0.2])
    T1 = T + size * 10.0
    dv, _ = newton_step(v1, T1, base, "schur")
    one_step.append(max(abs(v1 + dv - v)))
quadratic_ratio = one_step[0] / one_step[1]
assert 85 < quadratic_ratio < 115

# A regular Newton matrix whose thermal pivot vanishes.
v_low = np.array([-3.1, 20.0, 0.0, 21.0])
low_slope = device_slopes(-3.1, 20.0, 300.0, base)[2]
assert low_slope > 0
p_zero = dict(base, R_th=1 / (20.0 * low_slope))
d_zero = linearize(v_low, 300.0, p_zero)[3]
assert abs(d_zero) < 1e-12 * 20.0 * low_slope
zf = np.append(*newton_step(v_low, 300.0, p_zero, "full"))
ze = np.append(*newton_step(v_low, 300.0, p_zero, "electrical first"))
assert np.all(np.isfinite(zf)) and np.allclose(zf, ze, rtol=1e-6)

# Backward-Euler steps, each linearized at the same stationary point.
C_th = 2e-6
tau = base["R_th"] * C_th
fractions = []
for h in (0.01 * tau, tau, 100 * tau):
    ph = dict(base, rate=C_th / h, T_old=T)
    Sh = difference_matrix(
        lambda x: residuals(x, slaved_temperature(x, ph), ph)[0], v)
    seen = np.linalg.norm(Sh - J_fd) / scale
    assert abs(seen - d / (d + C_th / h)) < 1e-5
    fractions.append(seen)

# Sizes of neglected effects.
v_cold = circuit_at_temperature(300.0, base)
I_cold = drain_current(v_cold[0] - v_cold[2], v_cold[1] - v_cold[2],
                       300.0, base)
k_power = 1.3


def balance_variable_k(t):
    x = circuit_at_temperature(t, base)
    i = drain_current(x[0] - x[2], x[1] - x[2], t, base)
    drive = 300.0 * (1 - (t / 300.0) ** (1 - k_power)) / (k_power - 1)
    return drive / base["R_th"] - i * (x[1] - x[2])


T_variable_k = brentq(balance_variable_k, 300.0, 900.0)
growth = (T / 300.0) ** 1.8
p_access = dict(base, R_S=base["R_S"] * growth, R_D=base["R_D"] * growth)
drift = 0.5e-3 * (T - 300.0)
p_drift = dict(base, V_T=base["V_T"] + drift)
changed = []
for p in (p_access, p_drift):
    x, t = iterate(p)[-1]
    changed.append(drain_current(x[0] - x[2], x[1] - x[2], t, p) - current)
access_heat = current**2 * (base["R_S"] + base["R_D"])
field = abs(base["V_T"]) / barrier
phi, mass = 1.0 * q, 0.2 * const.m_e
J_tunnel = (q**3 * field**2 / (8 * np.pi * const.h * phi) * const.m_e / mass
            * np.exp(-8 * np.pi * np.sqrt(2 * mass) * phi**1.5
                     / (3 * q * const.h * field)))
I_tunnel = J_tunnel * base["W"] * base["L"]
C_quantum = q**2 * mass / (np.pi * const.hbar**2)

print("INPUTS (rough typical GaN HEMT, round circuit values)")
print(f"VDD, VGG = {base['VDD']:.1f}, {base['VGG']:.1f} V")
print(f"R_L, R_D, R_S = {base['R_L']:.1f}, {base['R_D']:.1f}, {base['R_S']:.1f} ohm")
print(f"R_G, R_F = {base['R_G']:.0f}, {base['R_F']:.0f} ohm")
print(f"R_th = {base['R_th']:.1f} K/W; ambient = {base['T_a']:.0f} K")
print(f"gate width, length = {base['W']*1e3:.1f} mm, {base['L']*1e6:.2f} um")
print(f"barrier = {barrier*1e9:.0f} nm; C_gate = {C_gate*100:.3f} uF/cm2")
print(f"mobility = {base['mu']*1e4:.0f} cm2/Vs; vsat = {base['vsat']*100:.2e} cm/s at 300 K")
print(f"threshold = {base['V_T']:.1f} V; lambda = {base['lam']:.3f} 1/V")
print("OPERATING POINT")
print("v gate, drain, source, outer drain (V):", *[f"{x:.5f}" for x in v])
print(f"V_GS, V_DS = {vgs:.5f}, {vds:.5f} V")
print(f"I = {current*1e3:.3f} mA; P = {current*vds:.4f} W")
print(f"T = {T:.3f} K = {T-273.15:.2f} C; rise = {T-300:.3f} K")
print(f"current with T held at 300 K = {I_cold*1e3:.3f} mA")
print("MATRICES (mS), rows and columns in node order")
for name, A in (("J", J), ("S-J", correction)):
    for row in A:
        print(name, *[f"{x*1e3:11.4f}" for x in row])
print(f"I_T = {i_t*1e3:.5f} mA/K; thermal pivot d = {d:.6f} W/K")
print("grad P (A):", *[f"{-x:.5f}" for x in c])
print(f"D = 1 - R_th*V_DS*I_T = {D:.6f}")
print(f"g_m fixed T, heated = {gm*1e3:.4f}, {gm_hot*1e3:.4f} mS")
print(f"g_ds fixed T, heated = {gds*1e3:.4f}, {gds_hot*1e3:.4f} mS")
print(f"singular values of differenced correction = {sing[0]*1e3:.5f}, {sing[1]*1e3:.1e} mS")
print("CONVERGENCE")
print(f"largest relative gap between Newton steps = {step_gap:.1e}")
print("errors with S (V):", *[f"{e:.1e}" for e in err_S[:6]])
print("errors with J (V):", *[f"{e:.1e}" for e in err_J[:9]])
print(f"steps to stopping test, S and J = {len(path)-1}, {len(path_J)-1}")
print(f"kappa predicted = {kappa:.6f}; measured magnitude = {rate_seen:.6f}")
print(f"one-step error ratio for tenfold smaller start = {quadratic_ratio:.2f}")
print(f"zero-pivot test: R_th = {p_zero['R_th']:.4e} K/W, d = {d_zero:.1e} W/K")
print(f"C_th = {C_th*1e6:.1f} uJ/K; R_th*C_th = {tau*1e6:.1f} us")
print("correction / static at h/tau 0.01, 1, 100:", *[f"{x:.5f}" for x in fractions])
print("NEGLECTED EFFECTS, rough sizes")
print(f"k proportional to T^-1.3 in whole heat path: T shift = {T_variable_k-T:.2f} K")
print(f"access R proportional to T^1.8: I shift = {changed[0]*1e3:.2f} mA")
print(f"access heat = {access_heat:.3f} W; added rise at fixed I = {access_heat*base['R_th']:.2f} K")
print(f"threshold +0.5 mV/K, total {drift*1e3:.1f} mV: I shift = {changed[1]*1e3:.2f} mA")
print(f"depleted-channel field = {field/1e8:.2f} MV/cm; / 3.3 MV/cm = {field/3.3e8:.2f}")
print(f"ideal gate tunnelling at zero temperature and this field, 1 eV barrier = {I_tunnel*1e6:.3f} uA")
print(f"C_gate / quantum capacitance = {C_gate/C_quantum:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough typical GaN HEMT, round circuit values)
VDD, VGG = 24.0, -2.6 V
R_L, R_D, R_S = 8.0, 2.0, 0.5 ohm
R_G, R_F = 100, 2000 ohm
R_th = 15.0 K/W; ambient = 300 K
gate width, length = 1.0 mm, 0.50 um
barrier = 20 nm; C_gate = 0.398 uF/cm2
mobility = 1500 cm2/Vs; vsat = 1.10e+07 cm/s at 300 K
threshold = -3.0 V; lambda = 0.005 1/V
OPERATING POINT
v gate, drain, source, outer drain (V): -1.46137 20.66192 0.16235 21.31132
V_GS, V_DS = -1.62372, 20.49957 V
I = 324.699 mA; P = 6.6562 W
T = 399.843 K = 126.69 C; rise = 99.843 K
current with T held at 300 K = 403.166 mA
MATRICES (mS), rows and columns in node order
J     10.5000      0.0000      0.0000     -0.5000
J    338.8648    501.4726   -340.3374   -500.0000
J   -338.8648     -1.4726   2340.3374      0.0000
J     -0.5000   -500.0000      0.0000    625.5000
S-J     -0.0000     -0.0000      0.0000     -0.0000
S-J    -71.3032     -3.6427     74.9459     -0.0000
S-J     71.3032      3.6427    -74.9459      0.0000
S-J     -0.0000     -0.0000      0.0000     -0.0000
I_T = -0.86666 mA/K; thermal pivot d = 0.084433 W/K
grad P (A): 6.94658 0.35489 -7.30147 0.00000
D = 1 - R_th*V_DS*I_T = 1.266493
g_m fixed T, heated = 338.8648, 267.5616 mS
g_ds fixed T, heated = 1.4726, -2.1702 mS
singular values of differenced correction = 146.38519, 8.1e-15 mS
CONVERGENCE
largest relative gap between Newton steps = 6.8e-16
errors with S (V): 6.6e-01 1.3e-01 1.5e-04 3.6e-09 2.8e-17 0.0e+00
errors with J (V): 6.6e-01 1.6e-02 1.4e-03 1.1e-04 8.2e-06 6.3e-07 4.8e-08 3.7e-09 2.9e-10
steps to stopping test, S and J = 5, 11
kappa predicted = 0.076782; measured magnitude = 0.076782
one-step error ratio for tenfold smaller start = 99.71
zero-pivot test: R_th = 1.2424e+05 K/W, d = 3.4e-21 W/K
C_th = 2.0 uJ/K; R_th*C_th = 30.0 us
correction / static at h/tau 0.01, 1, 100: 0.01251 0.55879 0.99217
NEGLECTED EFFECTS, rough sizes
k proportional to T^-1.3 in whole heat path: T shift = 20.77 K
access R proportional to T^1.8: I shift = -21.83 mA
access heat = 0.264 W; added rise at fixed I = 3.95 K
threshold +0.5 mV/K, total 49.9 mV: I shift = -11.02 mA
depleted-channel field = 1.50 MV/cm; / 3.3 MV/cm = 0.45
ideal gate tunnelling at zero temperature and this field, 1 eV barrier = 0.124 uA
C_gate / quantum capacitance = 0.0298
ALL CHECKS PASSED
```
